# Spin density and on-top pair density in LSDA for stretched H₂: verification in Python

```python
# Under test: broken-symmetry (BS) LSDA dissociates H2 well although its spin density m is wrong,
# because LSDA sees zeta=m/n only through zeta^2 = 1 - 2 P(r,r)/n^2, P = on-top pair density.
# Hartree atomic units. n density, P(r,r') spin-summed pair density normalized to N(N-1),
# X = int 2P(r,r) / int n^2, D(R) = E(R) - 2 E(H atom, same method), T_W Weizsaecker energy,
# g_ud = opposite-spin on-top value of the uniform gas (Overhauser model), Rc Coulson-Fischer point,
# S overlap of the BS orbitals a (up), b (down); gamma mixing angle of cos g^2 - sin u^2.
# LSDA = Slater + PW92, basis cc-pVTZ, R-LSDA = spin- and space-restricted solution.
# "Well" refers to the dissociation limit; at intermediate R LSDA overbinds.
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.integrate import simpson, quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn
from pyscf import gto, dft, scf, fci, lib
from pyscf.dft import libxc, numint
from pyscf.fci import cistring
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = constants.physical_constants['Hartree energy in eV'][0]
XC, BASIS = 'LDA_X,LDA_C_PW', 'cc-pvtz'
rng = np.random.default_rng(1)

def eps(n, zeta, code=XC):
    n = np.maximum(n, 0.0)
    return libxc.eval_xc(code, np.array([n*(1+zeta)/2, n*(1-zeta)/2]), spin=1, deriv=1)[0]

def zeta_from_ontop(n, P):
    return np.sqrt(np.clip(1 - 2*P/np.maximum(n, 1e-30)**2, 0, 1))

def g_ud(rs):  # power series of u'' = rs (1/x - 3/2 + x^2/2) u, u(0)=0, u'(0)=1
    rs = np.minimum(rs, 30.0)
    c = [0*rs, 1 + 0*rs]
    for k in range(90):
        c.append(rs*(c[k+1] - 1.5*c[k] + (0.5*c[k-2] if k >= 2 else 0))/((k+2)*(k+1)))
    return 1/sum(k*ck for k, ck in enumerate(c))**2

def rs_of(n):
    return (3/(4*np.pi*np.maximum(n, 1e-30)))**(1/3)

def pair(ci, norb, nelec, f1, f2):  # P(r1,r2) from the two-particle density matrix
    dm2 = fci.direct_spin1.make_rdm12(ci, norb, nelec)[1]
    return np.einsum('pqrs,xp,xq,xr,xs->x', dm2, f1, f1, f2, f2, optimize=True)

# on-top pair density of a random determinant with 3 up and 2 down electrons in 5 orbitals
A = np.linalg.qr(rng.normal(size=(5, 3)))[0]
B = np.linalg.qr(rng.normal(size=(5, 2)))[0]
ci = np.outer([np.linalg.det(A[o]) for o in cistring.gen_occslst(range(5), 3)],
              [np.linalg.det(B[o]) for o in cistring.gen_occslst(range(5), 2)])
f = rng.normal(size=(6, 5))
assert np.allclose(pair(ci, 5, (3, 2), f, f), 2*((f@A)**2).sum(1)*((f@B)**2).sum(1), rtol=1e-10)

# uniform-gas exchange hole by quadrature
n0, z0 = 0.05, 0.6
u = np.linspace(1e-6, 5000, 500001)
hole = 0*u
for ns in (n0*(1+z0)/2, n0*(1-z0)/2):
    ku = (6*np.pi**2*ns)**(1/3)*u
    hole -= ns**2/n0*(3*spherical_jn(1, ku)/ku)**2
norm, ex = simpson(4*np.pi*u**2*hole, x=u), simpson(2*np.pi*u*hole, x=u)
ex_lib = eps(np.array([n0]), z0, 'LDA_X,')[0]
assert abs(norm + 1) < 1e-3          # 1/u^2 tail beyond the cutoff is about 2e-4
assert abs(ex/ex_lib - 1) < 1e-5
zs = np.linspace(0, 1, 101)
ratio = eps(n0 + 0*zs, zs, 'LDA_X,')/eps(n0 + 0*zs, 0*zs, 'LDA_X,')
dev = (1 + zs**2)**(1/3)/ratio - 1
assert abs(dev[-1]) < 1e-8 and abs(dev).max() < 0.03
print(f"gas n={n0} bohr^-3 zeta={z0}: hole norm {norm:.4f}, on-top/n {hole[0]/n0:.4f}, eps_x {ex:.5f} Ha")
print(f"eps_x(zeta=1)/eps_x(0) = {ratio[-1]:.5f}; depth^(1/3) rule max deviation {100*abs(dev).max():.2f} %")

# Overhauser model: series against ODE integration, and small-rs slope
sol = solve_ivp(lambda x, y: [y[1], 2.0*(1/x - 1.5 + x*x/2)*y[0]], [1e-7, 1], [1e-7, 1.0],
                rtol=1e-10, atol=1e-14)
assert abs(g_ud(np.array(2.0)) - 1/sol.y[1, -1]**2) < 1e-5
assert abs((g_ud(np.array(1e-4)) - 1)/1e-4 + 0.75) < 1e-3
gs = g_ud(np.linspace(0.01, 30, 300))
assert gs.min() > 0 and gs.max() < 1 and np.all(np.diff(gs) < 0)
print("g_ud at rs = 1, 2, 4 bohr:", *[f"{float(g_ud(np.array(r))):.4f}" for r in (1., 2., 4.)])

# Hubbard dimer: coupling-constant average of X = 2 * (double occupancy)
def x_hub(lam, U):
    h = np.array([[0., -1.], [-1., 0.]])
    v = eigh(np.kron(h, np.eye(2)) + np.kron(np.eye(2), h) + lam*U*np.diag([1., 0, 0, 1]))[1][:, 0]
    return 2*(v[0]**2 + v[3]**2)
for U in (4.0, 40.0, 400.0):
    uu = U/4
    avg = quad(x_hub, 0, 1, args=(U,), points=[0.01, 0.1], limit=200)[0]
    assert abs(avg - (1 - (np.sqrt(1+uu*uu) - 1)/uu)) < 1e-7
    assert abs(x_hub(1, U) - (1 - uu/np.sqrt(1+uu*uu))) < 1e-10
    print(f"Hubbard U/t={U:.0f}: X(0)={x_hub(0, U):.4f} X(1)={x_hub(1, U):.5f} average={avg:.4f}")

def run(mf, dm0=None):
    mf.xc, mf.chkfile, mf.small_rho_cutoff = XC, None, 0
    mf.conv_tol, mf.max_cycle = 1e-10, 200
    mf.grids.level = 3
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf

def h2(R, sym=False):
    return gto.M(atom=[['H', (0, 0, -R/2)], ['H', (0, 0, R/2)]], unit='Bohr', basis=BASIS,
                 symmetry=sym, verbose=0)

def restricted(R):
    mf = dft.RKS(h2(R, 'D2h'))
    mf.irrep_nelec = {'Ag': 2}
    return run(mf)

def dens(ao, dm):
    t = ao[0]@dm
    return np.einsum('pi,pi->p', t, ao[0]), 2*np.einsum('pi,xpi->xp', t, ao[1:4])

def t_w(w, n, gr):
    k = n > 1e-14
    return (w[k]*(gr[:, k]**2).sum(0)/(8*n[k])).sum()

def ham2(C, hc, eri):  # two-electron Hamiltonian on products (up orbital, down orbital)
    k = C.shape[1]
    h = C.T@hc@C
    e = np.einsum('ijkl,ip,jq,kr,ls->pqrs', eri, C, C, C, C, optimize=True)
    V = e.transpose(0, 2, 1, 3).reshape(k*k, k*k)
    return np.kron(h, np.eye(k)) + np.kron(np.eye(k), h) + V, V, h, e

# atoms
at = gto.M(atom='H 0 0 0', basis=BASIS, spin=1, verbose=0)
na = at.nao
mfH = run(dft.UKS(at))
DH = mfH.make_rdm1()[0]
mfF = dft.UKS(at)
occ = np.zeros((2, na)); occ[:, 0] = 0.5
mfF.get_occ = lambda *a, **k: occ
run(mfF, np.array([DH/2, DH/2]))
e1, c1 = eigh(at.intor('int1e_kin') + at.intor('int1e_nuc'), at.intor('int1e_ovlp'))
D0 = np.outer(c1[:, 0], c1[:, 0])
EH, EH1, EHf = e1[0], mfH.e_tot, mfF.e_tot
EH1_D0 = mfH.energy_tot(dm=np.array([D0, 0*D0]))
UH = 0.5*np.einsum('ij,ijkl,kl', D0, at.intor('int2e'), D0)
fs, sie = 2*(EHf - EH1), 2*(EH1 - EH)
print(f"H atom: exact in basis {EH:.5f} Ha, Hartree self-energy U {UH:.5f} Ha")
print(f"H atom LSDA: zeta=1 {EH1:.5f} Ha, half up half down {EHf:.5f} Ha")
print(f"H atom LSDA zeta=1 on exact-in-basis density {EH1_D0:.5f} Ha")

# triplet stability of the restricted solution
def stability(R):
    mf = restricted(R)
    ao = numint.eval_ao(mf.mol, mf.grids.coords)
    o = mf.mo_occ > 0
    ci_, cv = mf.mo_coeff[:, o][:, 0], mf.mo_coeff[:, ~o]
    n = 2*(ao@ci_)**2
    ezz = 2*(eps(n, 0.02) - eps(n, 0.0))/0.02**2
    fv = ao@cv
    M = np.diag(mf.mo_energy[~o] - mf.mo_energy[o][0]) + 2*fv.T@(fv*(mf.grids.weights*ezz)[:, None])
    l, v = eigh(M)
    return l[0], cv@v[:, 0], ci_, mf
l4, v4, i4, m4 = stability(4.0)
mu = dft.uks.UKS(m4.mol); mu.xc = XC; mu.grids = m4.grids; mu.small_rho_cutoff = 0
def e_rot(k):
    p, q = np.cos(k)*i4 + np.sin(k)*v4, np.cos(k)*i4 - np.sin(k)*v4
    return mu.energy_tot(dm=np.array([np.outer(p, p), np.outer(q, q)]))
assert abs((e_rot(0.01) - e_rot(0.0))/(2*0.01**2) - l4) < 5e-4
Rc = brentq(lambda R: stability(R)[0], 2.6, 4.2, xtol=2e-3)
print(f"lowest triplet eigenvalue at R=4 bohr {l4:.4f} Ha; Rc = {Rc:.2f} bohr")

res = {}
for R in (1.4, 2.5, 4.0, 5.0, 6.0, 12.0):
    mol = h2(R)
    g0 = np.zeros((2, 2*na, 2*na)); g0[0, :na, :na] = DH; g0[1, na:, na:] = DH
    mf, mr = run(dft.UKS(mol), g0), restricted(R)
    w, ao = mf.grids.weights, numint.eval_ao(mol, mf.grids.coords, deriv=1)
    T, ov, eri = mol.intor('int1e_kin'), mol.intor('int1e_ovlp'), mol.intor('int2e')
    hc = T + mol.intor('int1e_nuc')
    rest = lambda dm: np.sum(hc*dm) + 0.5*np.einsum('ij,ijkl,kl', dm, eri, dm, optimize=True) + 1/R
    a, b = mf.mo_coeff[0][:, 0], mf.mo_coeff[1][:, 0]
    b = b*np.sign(a@ov@b)
    S = a@ov@b
    dmB = np.outer(a, a) + np.outer(b, b)
    fa, fb = ao[0]@a, ao[0]@b
    nB, grB = dens(ao, dmB)
    PB = 2*(fa*fb)**2
    zB = zeta_from_ontop(nB, PB)
    assert abs(rest(dmB) + w@(nB*eps(nB, zB)) - mf.e_tot) < 1e-6   # LSDA from n and P alone
    mom, s2 = w@abs(fa**2 - fb**2), mf.spin_square()[0]
    assert (mom < 1e-3) if R < Rc else (mom > 0.5 and mf.e_tot < mr.e_tot - 1e-4)
    C = mf.mo_coeff[0]; k = C.shape[1]
    bm = C.T@ov@b; cb = np.zeros((k, k)); cb[0] = bm
    assert abs(2*np.sum(((cb - cb.T)/2)**2) - s2) < 1e-7 and abs(s2 - (1 - S*S)) < 1e-7
    H, V, h, e = ham2(C, hc, eri)
    ev, vec = eigh(H, subset_by_index=[0, 1])
    cs = [vec[:, j].reshape(k, k) for j in (0, 1)]
    ph = ao[0]@C
    c = cs[0]
    if R <= 6:   # unconstrained ground state: singlet without spin density
        mF = ((ph@c)**2).sum(1) - ((ph@c.T)**2).sum(1)
        assert abs(c - c.T).max() < 1e-6 and w@abs(mF) < 1e-6
    else:        # singlet and triplet nearly degenerate: take the singlet
        assert ev[1] - ev[0] < 1e-5
        c = max(cs, key=lambda x: np.linalg.norm(x + x.T))
        c = (c + c.T)/np.linalg.norm(c + c.T)
    EF = c.ravel()@H@c.ravel() + 1/R
    dmF = C@(c@c.T + c.T@c)@C.T
    nF, grF = dens(ao, dmF)
    PF = 2*np.einsum('xp,xp->x', ph@c, ph)**2
    if R == 1.4:
        sv = fci.direct_spin1.FCI(); sv.verbose = 0; sv.conv_tol = 1e-12
        ep, cp = sv.kernel(h, e, k, (1, 1))
        idx = np.argsort(-nF*(w > 0))[::400][:8]
        assert abs(ep + 1/R - EF) < 1e-8
        assert np.allclose(pair(cp, k, (1, 1), ph[idx], ph[idx]), PF[idx], rtol=1e-4)
    aor, wr = numint.eval_ao(mr.mol, mr.grids.coords, deriv=1), mr.grids.weights
    nR = dens(aor, mr.make_rdm1())[0]
    d = dict(EF=EF, EB=mf.e_tot, ER=mr.e_tot, mom=mom, s2=s2, S=S,
             errB=mf.e_tot - 2*EH1 - EF + 2*EH, errR=mr.e_tot - 2*EH1 - EF + 2*EH,
             XF=w@(2*PF)/(w@nF**2), XBd=w@(2*PB)/(w@nB**2),
             XB=w@(2*PB*g_ud(rs_of(nB)))/(w@nB**2), XR=wr@(nR**2*g_ud(rs_of(nR)))/(wr@nR**2),
             dT=np.sum(T*dmB) - t_w(w, nB, grB), dXC=w@(nB*(eps(nB, zB) - eps(nB, 0.0))),
             xr=(w@(nB*eps(nB, zB, 'LDA_X,')))/(w@(nB*eps(nB, 0.0, 'LDA_X,'))),
             VF=c.ravel()@V@c.ravel(), VB=cb.ravel()@V@cb.ravel(), rest=rest(dmF),
             xcT=w@(nF*eps(nF, zeta_from_ontop(nF, PF))), xc0=w@(nF*eps(nF, 0.0)),
             xcE=EF - rest(dmF) + np.sum(T*dmF) - t_w(w, nF, grF))
    if R == 6.0:  # two-orbital analysis in the natural orbitals g, u of the BS density
        G = np.array([(a + b)/np.sqrt(2 + 2*S), (a - b)/np.sqrt(2 - 2*S)]).T
        co, si = np.sqrt((1 + S)/2), np.sqrt((1 - S)/2)
        c0 = np.outer([co, si], [co, -si])
        cS, cT = [(x/np.linalg.norm(x)) for x in (c0 + c0.T, c0 - c0.T)]
        q1, q2 = [numint.eval_ao(mol, rng.normal(size=(8, 3))*[1, 1, 2.5]) for _ in (0, 1)]
        direct = ((q1@a)*(q2@b))**2 + ((q1@b)*(q2@a))**2
        mix = (1+S*S)/2*pair(cS, 2, (1, 1), q1@G, q2@G) + (1-S*S)/2*pair(cT, 2, (1, 1), q1@G, q2@G)
        assert np.allclose(direct, mix, rtol=1e-6, atol=1e-14)
        v2 = eigh(ham2(G, hc, eri)[0])[1]
        c2 = max((v2[:, j].reshape(2, 2) for j in (0, 1)), key=lambda x: abs(x[0, 0]))  # the singlet
        qm = numint.eval_ao(mol, np.array([[0., 0, 0], [0.5, 0, 0], [1., 0, 0]]))
        n2 = (((qm@G)@c2)**2).sum(1) + (((qm@G)@c2.T)**2).sum(1)
        mid2 = 2*pair(c2, 2, (1, 1), qm@G, qm@G)/n2**2
        assert np.allclose(mid2, 1/c2[0, 0]**2, rtol=1e-3) and mid2.min() > 1
        midB = 4*((qm@a)*(qm@b))**2/((qm@a)**2 + (qm@b)**2)**2
        assert np.allclose(midB, 1, atol=1e-5)
        pm = qm@C
        midF = 4*np.einsum('xp,xp->x', pm@c, pm)**2/np.einsum('xi,ij,xj->x', qm, dmF, qm)**2
        d.update(cg2=c2[0, 0]**2, mid=(mid2[0], midB[0], midF[0]))
    res[R] = d

print("R/bohr  E_FCI  D_FCI  D_BS  D_R  D_BS-D_FCI  D_R-D_FCI   (Ha)")
for R, d in res.items():
    print(f"{R:5.1f} {d['EF']:9.5f} {d['EF']-2*EH:9.5f} {d['EB']-2*EH1:9.5f} {d['ER']-2*EH1:9.5f}"
          f" {d['errB']:9.5f} {d['errR']:9.5f}")
print("R/bohr  int|m|_BS  <S^2>_BS  S  X_FCI  X_BS(det)  X_BS(det*g_ud)  X_R(det*g_ud)")
for R, d in res.items():
    print(f"{R:5.1f} {d['mom']:7.4f} {d['s2']:7.4f} {d['S']:7.4f}"
          f" {d['XF']:8.5f} {d['XBd']:8.5f} {d['XB']:8.5f} {d['XR']:8.5f}")
for R in (1.4, 2.5):
    d = res[R]
    print(f"R={R} bohr: E_LSDA-E_FCI {d['EB']-d['EF']:.5f} Ha, Exc error on FCI density {d['xc0']-d['xcE']:.5f} Ha")
for R in (4.0, 12.0):
    d = res[R]
    print(f"R={R} bohr, fixed BS density: Ts-T_W {d['dT']:.5f} Ha, Exc(zeta)-Exc(0) {d['dXC']:.5f} Ha")
for R, d in res.items():
    if R <= 5:            # overbinding, smaller than the self-interaction error of two atoms
        assert -sie < d['errB'] < 0
    if R == 1.4 or R >= 6:
        assert abs(d['errB']) < 0.015
    if R >= 6:
        assert abs(d['errB']) < abs(d['errR'])
    if R < Rc:            # density relaxation is second order, about 2e-3 Ha for two atoms
        assert abs((d['EB'] - d['EF']) - (d['xc0'] - d['xcE'])) < 6e-3
    else:
        assert abs(d['XB'] - d['XF']) < abs(d['XR'] - d['XF'])
assert abs(res[12.0]['errB']) < abs(res[6.0]['errB']) < abs(res[4.0]['errB'])
assert res[4.0]['dT'] > 1e-3 and res[4.0]['dT'] + res[4.0]['dXC'] < 0
d = res[12.0]
# residual orbital overlap at 12 bohr is first order for R-LSDA, second order otherwise
assert abs(d['EB'] - 2*EH1) < 5e-4 and abs(d['ER'] - 2*EHf) < 1e-3 and d['ER'] - d['EB'] > 0.05
assert abs(d['dT']) < 2e-4 and abs(d['xr'] - 2**(1/3)) < 2e-3 and abs(d['mom'] - 2) < 1e-2
assert d['XF'] < 1e-3 and d['XBd'] < 1e-3 and d['XR'] > 0.2
assert abs(d['VF'] - 1/12) < 1e-3 and abs(d['VB'] - 1/12) < 1e-3
assert abs(d['xcE'] + 2*UH) < 5e-4
Et, E0 = d['rest'] + d['xcT'], d['rest'] + d['xc0']
assert abs(Et - 2*EH1_D0) < 3e-4 and E0 - Et > 0.05
print(f"R=12: E_BS {d['EB']:.5f} Ha, 2E_H(zeta=1) {2*EH1:.5f} Ha")
print(f"R=12: E_R {d['ER']:.5f} Ha, 2E_H(half,half) {2*EHf:.5f} Ha")
print(f"R=12: Ex(zeta)/Ex(0) on BS density {d['xr']:.4f}")
print(f"R=12: Vee FCI {d['VF']:.5f} Ha, BS determinant {d['VB']:.5f} Ha, 1/R {1/12:.5f} Ha")
print(f"R=12, FCI density: Exc exact {d['xcE']:.5f} Ha, -2U {-2*UH:.5f} Ha")
print(f"R=12, FCI density: Exc LSDA zeta_eff {d['xcT']:.5f} Ha, zeta=0 {d['xc0']:.5f} Ha")
print(f"R=12, FCI singlet: E translated {Et:.5f} Ha, two atoms {2*EH1_D0:.5f} Ha, E zeta=0 {E0:.5f} Ha")
m6 = res[6.0]
print(f"R=6: cos^2 gamma {m6['cg2']:.4f}; midpoint 2P/n^2 two-orbital {m6['mid'][0]:.4f}")
print(f"R=6: midpoint 2P/n^2 BS determinant {m6['mid'][1]:.4f}, FCI {m6['mid'][2]:.4f}")
print(f"fractional-spin error removed by BS: {fs:.5f} Ha = {fs*EV:.3f} eV")
print(f"self-interaction error left, two atoms: {sie:.5f} Ha = {sie*EV:.3f} eV")
q = res[1.4]
print(f"binding at R=1.4: FCI {(2*EH-q['EF'])*EV:.3f} eV, LSDA {(2*EH1-q['EB'])*EV:.3f} eV")
Rw = max(res, key=lambda r: abs(res[r]['errB']))
worst = abs(res[Rw]['errB'])
print(f"largest |D_BS - D_FCI| in table: {worst:.5f} Ha = {worst*EV:.3f} eV at R={Rw} bohr")
print("every check passed")
```

It prints:

```
gas n=0.05 bohr^-3 zeta=0.6: hole norm -0.9998, on-top/n -0.6800, eps_x -0.29468 Ha
eps_x(zeta=1)/eps_x(0) = 1.25992; depth^(1/3) rule max deviation 2.45 %
g_ud at rs = 1, 2, 4 bohr: 0.4981 0.2695 0.0929
Hubbard U/t=4: X(0)=1.0000 X(1)=0.29289 average=0.5858
Hubbard U/t=40: X(0)=1.0000 X(1)=0.00496 average=0.0950
Hubbard U/t=400: X(0)=1.0000 X(1)=0.00005 average=0.0100
H atom: exact in basis -0.49981 Ha, Hartree self-energy U 0.31253 Ha
H atom LSDA: zeta=1 -0.47839 Ha, half up half down -0.44512 Ha
H atom LSDA zeta=1 on exact-in-basis density -0.47751 Ha
lowest triplet eigenvalue at R=4 bohr -0.0482 Ha; Rc = 3.33 bohr
R/bohr  E_FCI  D_FCI  D_BS  D_R  D_BS-D_FCI  D_R-D_FCI   (Ha)
  1.4  -1.17233  -0.17271  -0.17992  -0.17992  -0.00720  -0.00720
  2.5  -1.09190  -0.09228  -0.10749  -0.10749  -0.01521  -0.01521
  4.0  -1.01485  -0.01523  -0.01774  -0.00829  -0.00251   0.00694
  5.0  -1.00288  -0.00327  -0.00462   0.02682  -0.00135   0.03008
  6.0  -1.00026  -0.00065  -0.00131   0.04623  -0.00067   0.04688
 12.0  -0.99962  -0.00000  -0.00000   0.06640  -0.00000   0.06640
R/bohr  int|m|_BS  <S^2>_BS  S  X_FCI  X_BS(det)  X_BS(det*g_ud)  X_R(det*g_ud)
  1.4  0.0000  0.0000  1.0000  0.51565  1.00000  0.43517  0.43517
  2.5  0.0000 -0.0000  1.0000  0.29387  1.00000  0.35887  0.35887
  4.0  1.4921  0.6156  0.6200  0.04981  0.31258  0.10211  0.33181
  5.0  1.8592  0.9118  0.2969  0.00933  0.05361  0.01672  0.33399
  6.0  1.9549  0.9805  0.1397  0.00164  0.00931  0.00277  0.33811
 12.0  2.0000  1.0000  0.0009  0.00000  0.00000  0.00000  0.34496
R=1.4 bohr: E_LSDA-E_FCI 0.03564 Ha, Exc error on FCI density 0.03629 Ha
R=2.5 bohr: E_LSDA-E_FCI 0.02764 Ha, Exc error on FCI density 0.02878 Ha
R=4.0 bohr, fixed BS density: Ts-T_W 0.02827 Ha, Exc(zeta)-Exc(0) -0.04172 Ha
R=12.0 bohr, fixed BS density: Ts-T_W 0.00005 Ha, Exc(zeta)-Exc(0) -0.06860 Ha
R=12: E_BS -0.95678 Ha, 2E_H(zeta=1) -0.95678 Ha
R=12: E_R -0.89038 Ha, 2E_H(half,half) -0.89023 Ha
R=12: Ex(zeta)/Ex(0) on BS density 1.2599
R=12: Vee FCI 0.08333 Ha, BS determinant 0.08333 Ha, 1/R 0.08333 Ha
R=12, FCI density: Exc exact -0.62504 Ha, -2U -0.62507 Ha
R=12, FCI density: Exc LSDA zeta_eff -0.58047 Ha, zeta=0 -0.50830 Ha
R=12, FCI singlet: E translated -0.95502 Ha, two atoms -0.95502 Ha, E zeta=0 -0.88285 Ha
R=6: cos^2 gamma 0.5665; midpoint 2P/n^2 two-orbital 1.7651
R=6: midpoint 2P/n^2 BS determinant 1.0000, FCI 1.7199
fractional-spin error removed by BS: 0.06654 Ha = 1.811 eV
self-interaction error left, two atoms: 0.04284 Ha = 1.166 eV
binding at R=1.4: FCI 4.700 eV, LSDA 4.896 eV
largest |D_BS - D_FCI| in table: 0.01521 Ha = 0.414 eV at R=2.5 bohr
every check passed
```
